# Langmuir Coverage Loss from Small Pulse-to-Pulse Dose Fluctuations: a program that tests the result

```python
# Result under test: if Langmuir coverage after a pulse is 1 - exp(-X), and the
# dimensionless dose X has mean x, variance v and small deviations d = X - x,
# then fluctuations lower the mean coverage by about (v/2) exp(-x).
# Symbols: u = uncovered site fraction, r = fraction of adsorbed groups that
# survives the regeneration step, q = exp(-x), c = sqrt(v)/x (relative jitter),
# h(d) = 2(exp(-d)-1+d)/d^2 = weight of a deviation d relative to the rule.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import lambertw
from scipy.stats import gamma


def gamma_doses(mean, rel):
    """Grid and normalized weights of a gamma distribution of doses."""
    low = max(mean * (1 - 10 * rel), 1e-9)
    grid = np.linspace(low, mean * (1 + 14 * rel), 20001)
    w = np.exp(gamma.logpdf(grid, 1 / rel**2, scale=mean * rel**2))
    return grid, w / w.sum()


def uncovered_first(dose):
    return np.exp(-dose)


def average_loss(doses, weights, uncovered=uncovered_first):
    """Coverage at the mean dose minus mean coverage, by explicit sum."""
    mean = np.sum(weights * doses)
    return np.sum(weights * uncovered(doses)) - uncovered(mean)


def h(d):
    return 2 * (np.exp(-d) - 1 + d) / d**2


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---- Example inputs (rough values for trimethylaluminium and water) ----
T = 473.0                       # K
P_torr = 0.010                  # Torr
t_pulse = 0.10                  # s
sticking = 0.005
sites = 4.0e18                  # per m^2
mass = 72.1 * sc.atomic_mass    # kg
film_density = 3000.0           # kg/m^3
c = 0.10
cycles = 1000
kT = sc.k * T
P = P_torr * sc.torr
flux = P / np.sqrt(2 * np.pi * mass * kT)
gas_density = P / kT
rate = sticking * flux / sites
x = rate * t_pulse
v = (c * x)**2
q = np.exp(-x)
rule = 0.5 * v * q
# Al2O3 formula mass from the masses of Al and O, two Al per formula unit
al_density = 2 * film_density / ((2 * 26.982 + 3 * 15.999) * sc.atomic_mass)
growth_sat = sites / al_density * 1e9       # nm per cycle at full coverage

# Flux from the Maxwell distribution of the velocity normal to the wafer
vth = np.sqrt(kT / mass)
one_way = quad(lambda s: s * np.exp(-s*s/2) / np.sqrt(2*np.pi), 0, 12)[0]
assert close(gas_density * vth * one_way, flux, 1e-8)

# Coverage depends on the integrated dose only: sine-squared pulse
shaped = solve_ivp(lambda s, y: -2 * x * np.sin(np.pi * s)**2 * y,
                   (0, 1), [1.0], rtol=1e-10, atol=1e-12)
assert close(shaped.y[0, -1], q, 1e-7)

# ---- Rule, exact weight function and its bounds ----
doses, weights = gamma_doses(x, c)
assert close(np.sum(weights * doses), x, 1e-8)
assert close(np.sum(weights * (doses - x)**2), v, 1e-6)
exact = average_loss(doses, weights)
assert close(exact, rule, 0.02)     # higher moments enter at this level
for d in (-1.3, -0.2, 0.4, 2.0):
    integral = quad(lambda s: 2 * (1 - s) * np.exp(-s * d), 0, 1)[0]
    assert close(h(d), integral, 1e-9)

shape = np.array([-2.0, 0.0, 1.0])  # skewed deviations with zero mean
prob = np.array([0.2, 0.4, 0.4])
for mean in (1.0, 2.5, 5.0):
    for size in (0.4, 0.1):
        dev = size * shape
        ratio = average_loss(mean + dev, prob) / (
            0.5 * np.sum(prob * dev**2) * np.exp(-mean))
        assert h(dev.max()) < ratio < h(dev.min())
    dev = 0.01 * shape
    var = np.sum(prob * dev**2)
    ratio = average_loss(mean + dev, prob) / (0.5 * var * np.exp(-mean))
    skew_term = -np.sum(prob * dev**3) / (3 * var)
    assert close(ratio - 1, skew_term, 0.02)
    flat = mean + 0.1 * np.linspace(-1, 1, 2001)
    even = np.full(flat.size, 1 / flat.size)
    assert close(average_loss(flat, even),
                 0.5 * np.var(flat) * np.exp(-mean), 0.01)

# Missed pulses: small variance, but deviations that are not small
p_miss = 0.01
miss_doses = np.array([0.0, x])
miss_prob = np.array([p_miss, 1 - p_miss])
miss_mean = np.sum(miss_prob * miss_doses)
miss_var = np.sum(miss_prob * (miss_doses - miss_mean)**2)
miss_loss = average_loss(miss_doses, miss_prob)
miss_ratio = miss_loss / (0.5 * miss_var * np.exp(-miss_mean))
assert close(miss_ratio, h(-miss_mean), 0.03)
assert miss_ratio > 1.5

# Equivalent reduction of mean dose, and worst mean dose at fixed jitter
dose_shift = x + np.log(np.sum(weights * np.exp(-doses)))
assert close(dose_shift, v / 2, 0.05)
small_c = 0.02
worst = minimize_scalar(lambda m: -average_loss(*gamma_doses(m, small_c)),
                        bounds=(0.5, 5), method="bounded")
assert close(worst.x, 2.0, 0.01)
assert close(-worst.fun, 2 * small_c**2 * np.exp(-2), 0.01)

# ---- Scatter of one cycle and of films of many cycles ----
mean_u = np.sum(weights * np.exp(-doses))
one_std = np.sqrt(np.sum(weights * (np.exp(-doses) - mean_u)**2))
assert close(one_std, q * np.sqrt(v), 0.06)  # next order in v is a few percent
rng = np.random.default_rng(7)
random_doses = rng.gamma(1 / c**2, x * c**2, size=(4000, 200))
film_std = np.std(np.sum(1 - np.exp(-random_doses), axis=1))
assert close(film_std, np.sqrt(200) * one_std, 0.05)  # sampling error about 1%

# ---- Cycle map with memory: enumerate all sequences of two dose values ----
r_test, x_test, sd = 0.3, 1.0, 0.1
q_test = np.exp(-x_test)


def run_cycles(dose_values, n=14):
    theta = np.zeros(1)
    for _ in range(n):
        free = 1 - r_test * theta
        uptake = np.concatenate([free * (1 - np.exp(-z)) for z in dose_values])
        theta = np.concatenate([1 - free * np.exp(-z) for z in dose_values])
    return np.array([theta.mean(), uptake.mean()])


steady = run_cycles([x_test])
independent = steady - run_cycles([x_test - sd, x_test + sd])
drift = steady - (run_cycles([x_test - sd]) + run_cycles([x_test + sd])) / 2
memory_loss = 0.5*sd**2*q_test * (1 - r_test) / (1 - r_test*q_test)**2
drift_factor = (1 + r_test * q_test) / (1 - r_test * q_test)
for k in (0, 1):                    # 0: coverage, 1: growth per cycle
    predicted = memory_loss * (1 - r_test)**k
    assert close(independent[k], predicted, 0.01)
    assert close(drift[k], predicted * drift_factor, 0.01)

# ---- Neglected effects, sized for the example ----
# Gas depletion: mixed layer of height gap, renewed in time t_res
gap, t_res = 0.010, 0.010           # m, s
uptake_rate = sticking * flux / gas_density / gap
a = uptake_rate * t_res


def uncovered_depleted(dose):
    return np.real(lambertw(a * np.exp(a - dose))) / a


def gas_and_surface(inlet):
    return lambda t, y: [(inlet - y[0]) / t_res - uptake_rate * y[0] * y[1],
                         -rate * y[0] * y[1]]


on = solve_ivp(gas_and_surface(1.0), (0, t_pulse), [0.0, 1.0],
               rtol=1e-9, atol=1e-12)
off = solve_ivp(gas_and_surface(0.0), (0, 40 * t_res), on.y[:, -1],
                rtol=1e-9, atol=1e-12)
u_dep = uncovered_depleted(x)
assert close(off.y[1, -1], u_dep, 1e-5)
dep_loss = average_loss(doses, weights, uncovered_depleted)
assert close(dep_loss, 0.5 * v * u_dep / (1 + a * u_dep)**3, 0.05)
renewals = sites * (1 - q) / (gas_density * gap)

# Uptake that consumes randomly mixed sites in pairs. The dose is counted here
# per pair of sites, not per site, so that du/dX = -u^2; x and v keep their values
pair = solve_ivp(lambda s, y: -y**2, (0, x), [1.0], rtol=1e-10, atol=1e-12)
assert close(pair.y[0, -1], 1 / (1 + x), 1e-7)
pair_loss = average_loss(doses, weights, lambda z: 1 / (1 + z))
assert close(pair_loss, v / (1 + x)**3, 0.05)

# A share of sites that reacts more slowly
slow_share, slow_factor = 0.2, 0.1
slow_loss = average_loss(doses, weights, lambda z: (1 - slow_share)*np.exp(-z)
                         + slow_share * np.exp(-slow_factor * z))

# Incomplete water step, with a water dose that does not fluctuate
water_dose = 4.0
r = np.exp(-water_dose)
water_factor = (1 - r)**2 / (1 - r * q)**2

# Temperature fluctuation at fixed pressure, with activated sticking
E_act, dT = 0.10, 2.0               # eV, K


def relative_dose(temp):
    return np.exp(-E_act * sc.e / (sc.k * temp)) / np.sqrt(temp)


c_temp = (E_act * sc.e / kT - 0.5) * dT / T
finite = (relative_dose(T+dT) - relative_dose(T-dT)) / (2 * relative_dose(T))
assert close(finite, c_temp, 0.01)

# Desorption in the purge, and a one-percent error of the mean dose
E_des, attempt, t_purge = 1.6, 1e13, 5.0    # eV, 1/s, s
desorbed = -np.expm1(-attempt * np.exp(-E_des * sc.e / kT) * t_purge)
calibration = np.exp(-0.99 * x) - q

print(f"Temperature: {T:.0f} K; pressure: {P_torr*1e3:.0f} mTorr")
print(f"Pulse time: {t_pulse:.2f} s; sticking probability: {sticking:.3f}")
print(f"Precursor mass: {mass/sc.atomic_mass:.1f} u")
print(f"Site density: {sites*1e-18:.1f} per nm^2")
print(f"Film density: {film_density/1000:.1f} g/cm^3")
print(f"Aluminium density in film: {al_density*1e-27:.1f} per nm^3")
print(f"Flux: {flux*1e-18:.0f} per nm^2 per s")
print(f"Uptake rate constant: {rate:.2f} per s")
print(f"Mean dose x: {x:.3f} (dimensionless)")
print(f"Relative dose deviation c: {100*c:.0f} %")
print(f"Dose variance v: {v:.4f} (dimensionless)")
print(f"Uncovered fraction exp(-x): {q:.5f}")
print(f"Coverage at steady dose: {1-q:.5f}")
print(f"Coverage loss, rule: {rule:.6f}")
print(f"Coverage loss, full average: {exact:.6f}")
print(f"Full average / rule: {exact/rule:.4f}")
print(f"Weight h at d=+3 and -3 deviations: "
      f"{h(3*c*x):.3f}, {h(-3*c*x):.3f}")
print(f"Equivalent mean-dose reduction: {dose_shift:.4f}; v/2: {v/2:.4f}")
print(f"The same reduction relative to x: {100*dose_shift/x:.2f} %")
print(f"Worst mean dose at {100*small_c:.0f} % jitter: {worst.x:.3f}")
print(f"Loss at that dose: {-worst.fun:.3e}")
print(f"Growth per cycle at full coverage: {growth_sat:.4f} nm")
print(f"Growth per cycle at steady dose: {growth_sat*(1-q):.4f} nm")
print(f"Growth loss per cycle: {growth_sat*exact:.6f} nm")
print(f"Film of {cycles} cycles, steady dose: "
      f"{cycles*growth_sat*(1-q):.2f} nm")
film_loss = cycles * growth_sat * exact
print(f"Film thickness loss: {film_loss:.3f} nm = {10*film_loss:.2f} angstrom")
print(f"Film thickness scatter (one deviation, independent pulses): "
      f"{np.sqrt(cycles)*growth_sat*one_std:.3f} nm")
print(f"Coverage scatter of one cycle: {one_std:.5f}")
print(f"Estimated cycles for loss to equal scatter, 4/v: {4/v:.0f}")
print(f"Missed pulses: {100*p_miss:.0f} %; mean dose: {miss_mean:.3f}; "
      f"variance: {miss_var:.4f}")
print(f"Missed pulses, coverage loss: {miss_loss:.5f}; "
      f"loss / rule: {miss_ratio:.3f}")
print(f"Memory test: r={r_test:.1f}, x={x_test:.1f}, deviation={sd:.1f}")
print(f"Memory test, coverage loss, independent: {independent[0]:.6f}")
print(f"Memory test, coverage loss, slow drift: {drift[0]:.6f}")
print(f"Memory test, growth loss, independent: {independent[1]:.6f}")
print(f"Gas layer: {gap*1e3:.0f} mm; residence time: {t_res*1e3:.0f} ms")
print(f"Depletion parameter a: {a:.3f}; gas renewals needed: {renewals:.2f}")
print(f"Depletion, uncovered fraction: {u_dep:.5f}")
print(f"Depletion, loss / basic loss: {dep_loss/exact:.3f}")
print(f"Pairwise sites (dose per pair), uncovered fraction: {1/(1+x):.4f}")
print(f"Pairwise sites (dose per pair), loss / basic loss: {pair_loss/exact:.3f}")
print(f"Slow sites: share {slow_share:.1f}, rate factor {slow_factor:.1f}")
print(f"Slow sites, loss / basic loss: {slow_loss/exact:.3f}")
print(f"Water dose: {water_dose:.1f}; surviving fraction r: {r:.4f}")
print(f"Incomplete water step, fixed r, growth-loss factor: {water_factor:.4f}")
print(f"Sticking activation: {E_act:.2f} eV; temperature deviation: {dT:.0f} K")
print(f"Temperature part of dose deviation: {100*c_temp:.2f} %")
print(f"Added variance relative to v: {100*(c_temp/c)**2:.2f} %")
print(f"Desorption: {E_des:.1f} eV, {attempt:.0e} per s, purge {t_purge:.0f} s")
print(f"Fraction desorbed in purge: {desorbed:.2e}")
print(f"Coverage change for 1 % lower mean dose: {calibration:.6f}")
print("no test failed")
```

Printed output:

```
Temperature: 473 K; pressure: 10 mTorr
Pulse time: 0.10 s; sticking probability: 0.005
Precursor mass: 72.1 u
Site density: 4.0 per nm^2
Film density: 3.0 g/cm^3
Aluminium density in film: 35.4 per nm^3
Flux: 19022 per nm^2 per s
Uptake rate constant: 23.78 per s
Mean dose x: 2.378 (dimensionless)
Relative dose deviation c: 10 %
Dose variance v: 0.0565 (dimensionless)
Uncovered fraction exp(-x): 0.09276
Coverage at steady dose: 0.90724
Coverage loss, rule: 0.002622
Coverage loss, full average: 0.002618
Full average / rule: 0.9983
Weight h at d=+3 and -3 deviations: 0.799, 1.287
Equivalent mean-dose reduction: 0.0278; v/2: 0.0283
The same reduction relative to x: 1.17 %
Worst mean dose at 2 % jitter: 2.000
Loss at that dose: 1.083e-04
Growth per cycle at full coverage: 0.1129 nm
Growth per cycle at steady dose: 0.1024 nm
Growth loss per cycle: 0.000295 nm
Film of 1000 cycles, steady dose: 102.40 nm
Film thickness loss: 0.295 nm = 2.95 angstrom
Film thickness scatter (one deviation, independent pulses): 0.080 nm
Coverage scatter of one cycle: 0.02246
Estimated cycles for loss to equal scatter, 4/v: 71
Missed pulses: 1 %; mean dose: 2.354; variance: 0.0560
Missed pulses, coverage loss: 0.00684; loss / rule: 2.573
Memory test: r=0.3, x=1.0, deviation=0.1
Memory test, coverage loss, independent: 0.001629
Memory test, coverage loss, slow drift: 0.002035
Memory test, growth loss, independent: 0.001140
Gas layer: 10 mm; residence time: 10 ms
Depletion parameter a: 0.466; gas renewals needed: 1.78
Depletion, uncovered fraction: 0.13857
Depletion, loss / basic loss: 1.232
Pairwise sites (dose per pair), uncovered fraction: 0.2961
Pairwise sites (dose per pair), loss / basic loss: 0.561
Slow sites: share 0.2, rate factor 0.1
Slow sites, loss / basic loss: 0.817
Water dose: 4.0; surviving fraction r: 0.0183
Incomplete water step, fixed r, growth-loss factor: 0.9670
Sticking activation: 0.10 eV; temperature deviation: 2 K
Temperature part of dose deviation: 0.83 %
Added variance relative to v: 0.68 %
Desorption: 1.6 eV, 1e+13 per s, purge 5 s
Fraction desorbed in purge: 4.48e-04
Coverage change for 1 % lower mean dose: 0.002232
no test failed
```
